# The d to f Spin-Orbit Sum Rule in Lanthanide Ground Levels: a numerical check

```python
# d -> f spin-orbit sum rule.  B = I(5/2)/(I(5/2)+I(3/2)), isotropic line strengths for core hole j.
# Claim: B = 3/5 - (2/5) w/nh,  w = (2/3)<sum l.s> = n(7/2) - 4/3 n(5/2),  nh = 14 - n.
# Hund level: LS  w = -(L+1)/3 (1<=n<=6), 0 (n=7), -L/3 (n>7);  jj  w = -4n/3 (n<=6), -nh (n>=6);
# intermediate coupling (IC): ground state of Coulomb(F2,F4,F6) + zeta sum l.s, between the two.
# 3d-4f Coulomb V shifts B by dB, Delta = 5 dB/2; to first order dB = 2<psi|P5 V P3|psi>/(-5 zeta_d/2).
# Radial parameters: nonrelativistic spherical exchange-only LDA, Gaussian radial basis.
import numpy as np
from itertools import combinations
from functools import lru_cache
from math import factorial, comb, gamma, pi, sqrt
from scipy.linalg import eigh
from scipy.special import lpmv, gammainc
from scipy.integrate import quad
from scipy.constants import physical_constants, fine_structure
from sympy import Rational as Q
from sympy.physics.wigner import wigner_6j
HA = physical_constants['Hartree energy in eV'][0]

# ---------- radial part (atomic units) ----------
x = np.linspace(np.log(1e-6), np.log(25.0), 1600); h = x[1] - x[0]; r = np.exp(x); wt = r*h
def cum(g):
    c = np.concatenate(([0.0], np.cumsum(g[1:] + g[:-1])))*h/2
    dg = np.gradient(g, h)
    return c - h*h/12*(dg - dg[0])
def yk(rho, k):
    return cum(rho*r**(k+1))/r**(k+1) + r**k*cum((rho*r**(-k))[::-1])[::-1]
def slater(rho1, rho2, k): return np.sum(wt*rho1*yk(rho2, k))
BAS = {}
for l, (amax, nb) in enumerate([(5e6, 32), (1e5, 28), (1e4, 27), (2e3, 24)]):
    a = np.geomspace(0.05, amax, nb); p = a[:, None] + a[None, :]; ab = np.outer(a, a)
    S = (2*np.sqrt(ab)/p)**(l + 1.5)
    phi = np.sqrt(2*(2*a)**(l + 1.5)/gamma(l + 1.5))[:, None]*r**(l+1)*np.exp(-np.outer(a, r*r))
    BAS[l] = (S, (2*l + 3)*ab/p*S, S*gamma(l + 1)/gamma(l + 1.5)*np.sqrt(p), phi)
def solve(l, Z, vee):
    S, T, Rinv, phi = BAS[l]
    return eigh(T - Z*Rinv + (phi*(wt*vee)) @ phi.T, S)
def zeta(u, Z, vee):
    return fine_structure**2/2*np.sum(wt*u*u*(Z/r**2 + np.gradient(vee, h)/r)/r)
def scf(Z, n3d, n4f, v0=None):
    occ = {0: [2]*5, 1: [6]*4, 2: [n3d, 10], 3: [n4f]}
    N = sum(sum(o) for o in occ.values())
    v = v0 if v0 is not None else (N - 1)*(1 - 1/(1 + 0.6*Z**(1/3)*r)**2)/r
    X, R = [], []
    for it in range(300):
        rho = np.zeros_like(r); T = Ene = 0.0; u = {}
        for l, o in occ.items():
            C = solve(l, Z, v)[1][:, :len(o)]; o = np.array(o, float)
            u[l] = C.T @ BAS[l][3]; rho += o @ u[l]**2
            T += o @ np.diag(C.T @ BAS[l][1] @ C); Ene -= Z*(o @ np.diag(C.T @ BAS[l][2] @ C))
        vh = yk(rho, 0); vx = -(3*rho/(4*pi*pi*r*r))**(1/3)
        if sqrt(np.sum(wt*rho*(vh + vx - v)**2)) < 1e-5: break
        X.append(r*v); R.append(r*(vh + vx - v)); X, R = X[-6:], R[-6:]
        xn = X[-1] + 0.3*R[-1]
        if it >= 5:
            dX, dR = np.diff(X, axis=0).T, np.diff(R, axis=0).T
            xn -= (dX + 0.3*dR) @ np.linalg.lstsq(dR, R[-1], rcond=1e-10)[0]
        v = xn/r
    else:
        raise AssertionError("SCF not converged")
    V = Ene + np.sum(wt*rho*(0.5*vh + 0.75*vx))
    assert abs(-V/T - 2) < 2e-4 and abs(np.sum(wt*rho) - N) < 1e-6
    return u[2][0], u[3][0], v, T + V, N
for l, n in [(0, 1), (2, 3), (3, 4)]:                 # hydrogenic checks, Z = 58
    e, C = solve(l, 58, 0*r)
    assert abs(e[0]/(-58**2/(2*n*n)) - 1) < 1e-4
    if l:
        ref = fine_structure**2*58**4/(2*n**3*l*(l + .5)*(l + 1))
        assert abs(zeta(C[:, 0] @ BAS[l][3], 58, 0*r)/ref - 1) < 2e-3
dens = lambda t: 5.0**9*t**8*np.exp(-5*t)/factorial(8)
for k in (0, 2, 4, 6):                                # Slater integral via incomplete gamma function
    f = lambda t: 2*dens(t)*gamma(9 + k)*gammainc(9 + k, 5*t)/(factorial(8)*5.0**k*t**(k+1))
    assert abs(slater(dens(r), dens(r), k)/quad(f, 1e-9, 20, epsabs=1e-12)[0] - 1) < 1e-5

# ---------- angular part by quadrature ----------
gx, gw = np.polynomial.legendre.leggauss(14)
def theta(l, m):
    t = sqrt((2*l + 1)/(4*pi)*factorial(l - abs(m))/factorial(l + abs(m)))*lpmv(abs(m), l, gx)
    return t if m >= 0 else (-1)**abs(m)*t
@lru_cache(None)
def ck(k, l1, m1, l2, m2):
    if abs(m1 - m2) > k: return 0.0
    return sqrt(4*pi/(2*k + 1))*2*pi*np.sum(gw*theta(l1, m1)*theta(k, m1 - m2)*theta(l2, m2))
ORB = [(l, m, s) for l in (3, 2) for m in range(-l, l + 1) for s in (1, -1)]   # 0-13 f, 14-23 d
LS1, LP, SP, D = np.zeros((24, 24)), np.zeros((24, 24)), np.zeros((24, 24)), np.zeros((3, 24, 24))
for i, (l, m, s) in enumerate(ORB):
    LS1[i, i] = m*s/2
    for j, (l2, m2, s2) in enumerate(ORB):
        if l == l2 and m == m2 + 1:
            c = sqrt(l*(l + 1) - m*m2)
            if s == s2: LP[i, j] = c
            if s == -1 and s2 == 1: LS1[i, j] = LS1[j, i] = c/2
        if l == l2 and m == m2 and s == 1 and s2 == -1: SP[i, j] = 1
        if l == 3 and l2 == 2 and s == s2 and abs(m - m2) <= 1: D[m - m2 + 1, i, j] = ck(1, 3, m, 2, m2)
LSF, LSD = LS1.copy(), LS1.copy(); LSF[14:, 14:] = 0; LSD[:14, :14] = 0
ed, Ud = eigh(LS1[14:, 14:]); U5, U3 = Ud[:, ed > 0], Ud[:, ed < 0]
ef, Uf = eigh(LS1[:14, :14]); Dfd = D[:, :14, 14:]; lsf = LS1[:14, :14]
A5 = sum(d @ U5 @ U5.T @ d.T for d in Dfd); A3 = sum(d @ U3 @ U3.T @ d.T for d in Dfd)
assert np.allclose(A5, 3/7*(3/5*np.eye(14) + 4/15*lsf), atol=1e-12)
assert np.allclose(A3, 3/7*(2/5*np.eye(14) - 4/15*lsf), atol=1e-12)
assert np.allclose(sum(d.T @ d for d in Dfd), 3/5*np.eye(10), atol=1e-12)
st = []
for A, j in ((A3, Q(3, 2)), (A5, Q(5, 2))):
    for W, jp in ((Uf[:, ef < 0], Q(5, 2)), (Uf[:, ef > 0], Q(7, 2))):
        st.append(np.trace(W.T @ A @ W))
        six = wigner_6j(2, j, Q(1, 2), jp, 3, 1) if jp - j <= 1 else 0
        assert abs(st[-1] - float(3*(2*j + 1)*(2*jp + 1)*six**2)) < 1e-12
print("strengths (units R^2): d3/2-f5/2 %.4f, d3/2-f7/2 %.4f, d5/2-f5/2 %.4f, d5/2-f7/2 %.4f" % tuple(np.abs(st)))
print("ratio to weakest: %.3f : %.3f : %.3f ; empty-shell B = %.4f"
      % (st[0]/st[2], st[2]/st[2], st[3]/st[2], (st[2] + st[3])/sum(st)))

# ---------- determinants ----------
sg = lambda det, p: -1 if (det & ((1 << p) - 1)).bit_count() & 1 else 1
FD = {n: [sum(1 << i for i in c) for c in combinations(range(14), n)] for n in range(15)}
bits = lambda det: [i for i in range(24) if det >> i & 1]
twoM = lambda det: sum(2*ORB[i][1] + ORB[i][2] for i in bits(det))
def one_body(hm, src, dst):
    idx = {d: i for i, d in enumerate(dst)}; M = np.zeros((len(dst), len(src)))
    nz = [(int(a), int(c), hm[a, c]) for a, c in zip(*np.nonzero(hm))]
    for j, det in enumerate(src):
        for a, c, v in nz:
            if det >> c & 1:
                d1 = det ^ (1 << c)
                if not d1 >> a & 1: M[idx[d1 | 1 << a], j] += v*sg(det, c)*sg(d1, a)
    return M
def coul(a, b, c, d, R):
    (la, ma, sa), (lb, mb, sb), (lc, mc, sc), (ld, md, sd) = ORB[a], ORB[b], ORB[c], ORB[d]
    if sa != sc or sb != sd or ma + mb != mc + md: return 0
    if la == lb == lc == ld == 3: kind = 'ff'
    elif la != lb and la == lc and lb == ld: kind = 'df'
    elif la != lb and la == ld and lb == lc: kind = 'G'
    else: return 0
    return sum(v*ck(k, la, ma, lc, mc)*ck(k, ld, md, lb, mb) for k, v in R[kind].items())
def pair_map(norb, R):
    P = list(combinations(range(norb), 2)); out = {p: [] for p in P}
    for c, d in P:
        for a, b in P:
            v = coul(a, b, c, d, R) - coul(a, b, d, c, R)
            if np.max(np.abs(v)) > 1e-13: out[c, d].append((a, b, v))
    return out
def two_body(pm, dets, nk):
    idx = {d: i for i, d in enumerate(dets)}; M = np.zeros((len(dets), len(dets), nk))
    for j, det in enumerate(dets):
        for c, d in combinations(bits(det), 2):
            d1 = det ^ (1 << c); d2 = d1 ^ (1 << d); s = sg(det, c)*sg(d1, d)
            for a, b, v in pm[c, d]:
                if not (d2 >> a & 1 or d2 >> b & 1):
                    d3 = d2 | 1 << b
                    M[idx[d3 | 1 << a], j] += s*sg(d2, b)*sg(d3, a)*v
    return M
def explicit_B(g, dets, n, qs=(0, 1, 2)):             # amplitudes of f^+ d on every final determinant
    idx = {d: i for i, d in enumerate(FD[n + 1])}; v = np.zeros((14, len(idx)), complex)
    for j, det in enumerate(dets):
        for a in range(14):
            if not det >> a & 1: v[a, idx[det | 1 << a]] = sg(det, a)*g[j]
    I5, I3 = (sum(np.sum(abs((Dfd[q] @ U).T @ v)**2) for q in qs) for U in (U5, U3))
    return I5/(I5 + I3)
rule = lambda w, n: 3/5 - 2/5*w/(14 - n)
rng = np.random.default_rng(1); g = rng.normal(size=364) + 1j*rng.normal(size=364)
ls3 = one_body(LSF, FD[3], FD[3]); g = g - 0.4*ls3 @ g; g /= np.linalg.norm(g)
w = 2/3*(g.conj() @ ls3 @ g).real; Bx = explicit_B(g, FD[3], 3)
assert abs(Bx - rule(w, 3)) < 1e-12 and abs(w) > 0.1
print("random f3 state: w = %.4f, B explicit = %.6f, B rule = %.6f" % (w, Bx, rule(w, 3)))

# ---------- lanthanide series ----------
PM = pair_map(14, {'ff': dict(zip((2, 4, 6), np.eye(3)))})
det3H = [sum(1 << ORB.index((3, m, 1)) for m in (3, 2))]
idx2 = FD[2].index(det3H[0])
assert np.allclose(two_body(PM, FD[2], 3)[idx2, idx2], [-25/225, -51/1089, -13*25/184041], atol=1e-12)
rows1, rows2, v, N = [], [], None, None
for n, name in enumerate("Ce Pr Nd Pm Sm Eu Gd Tb Dy Ho Er Tm Yb".split(), 1):
    ud, uf, v, E, N = scf(57 + n, 10, n, None if v is None else v*(N + 1)/N)
    F = np.array([slater(uf**2, uf**2, k) for k in (2, 4, 6)])*HA; z = zeta(uf, 57 + n, v)*HA
    if n == 1: Eg, zg, vCe = E, z, v
    m2 = n % 2; src = [d for d in FD[n] if twoM(d) == m2]; up = [d for d in FD[n] if twoM(d) == m2 + 2]
    Hc = two_body(PM, src, 3) @ F; ls = one_body(LSF, src, src)
    Lp, Sp = one_body(LP*(np.arange(24) < 14), src, up), one_body(SP*(np.arange(24) < 14), src, up)
    lz = np.array([sum(ORB[i][1] for i in bits(d)) for d in src]); sz = m2/2 - lz
    L2 = Lp.T @ Lp + np.diag(lz*(lz + 1.0)); S2 = Sp.T @ Sp + np.diag(sz*(sz + 1))
    J2 = (Lp + Sp).T @ (Lp + Sp) + m2/2*(m2/2 + 1)*np.eye(len(src))
    for O in (L2, S2): assert np.abs(Hc @ O - O @ Hc).max() < 1e-8
    m = n if n <= 7 else n - 7; L = m*(7 - m)//2; S = min(n, 14 - n)/2; J = abs(L - S) if n < 7 else L + S
    ec, Uc = eigh(Hc); low = ec - ec[0] < 1e-7
    if n in (1, 13): assert low.all()
    T = Uc[:, low]; et, Ut = eigh(T.T @ ls @ T); g0 = T @ Ut[:, 0]
    assert abs(g0 @ L2 @ g0 - L*(L + 1)) < 1e-8 and abs(g0 @ S2 @ g0 - S*(S + 1)) < 1e-8
    assert abs(g0 @ J2 @ g0 - J*(J + 1)) < 1e-8
    Js = np.arange(abs(L - S), L + S + .1)
    lande = (1 if n < 7 else -1)*(Js*(Js + 1) - L*(L + 1) - S*(S + 1))/(4*S)
    assert len(et) == len(Js) and np.allclose(et, np.sort(lande), atol=1e-8)
    wLS = 2/3*et[0]; assert abs(wLS - (-(L + 1)/3 if n < 7 else -L/3)) < 1e-8
    wjj = 2/3*eigh(ls, eigvals_only=True)[0]; assert abs(wjj - (-4*n/3 if n <= 6 else n - 14)) < 1e-9
    def ground(zz, sc=1.0):
        e, U = eigh(sc*Hc + zz*ls, subset_by_index=[0, 0])
        return e[0], U[:, 0], 2/3*U[:, 0] @ ls @ U[:, 0]
    _, g, wIC = ground(z)
    assert abs(g @ J2 @ g - J*(J + 1)) < 1e-7
    assert abs((ground(z + 1e-4)[0] - ground(z - 1e-4)[0])/2e-4 - 1.5*wIC) < 1e-5
    seq = [wLS, ground(z/2)[2], wIC, ground(3*z)[2], ground(30*z)[2], ground(1e4)[2], wjj]
    assert np.all(np.diff(seq) < 1e-9) and abs(seq[-2] - wjj) < 1e-4
    slope = -4/3*np.sum((Uc[:, ~low].T @ ls @ g0)**2/(ec[~low] - ec[0]))
    assert abs((ground(1e-3)[2] - wLS)/1e-3 - slope) < 0.02*abs(slope) + 1e-6
    B = [explicit_B(s, src, n) for s in (g0, g)]
    assert abs(B[0] - rule(wLS, n)) < 1e-10 and abs(B[1] - rule(wIC, n)) < 1e-10
    if n == 1:
        Bz = explicit_B(g, src, 1, (1,)); assert abs(Bz - B[1]) > 1e-2
    rows1.append("%s3+ f%-2d %d %3.1f %3.1f %6.2f %5.2f %5.2f %6.4f %6.4f %7.3f"
                 % (name, n, L, S, J, *F, z, (T.T @ g) @ (T.T @ g), wLS + slope*z))
    rows2.append("%s3+ %7.3f %7.3f %7.3f %6.3f %6.4f %6.4f %6.4f %6.4f" % (name, wLS + 0.0, wIC, wjj,
                 3/7*(n - wIC), B[0], B[1], rule(wjj, n), rule(ground(z, 0.8)[2], n)))
print("f1 J=5/2 M=1/2, z-polarized only: B = %.4f (isotropic %.4f)" % (Bz, rule(-4/3, 1)))
print("ion  conf L S J | F2 F4 F6 zeta4f (eV) | Hund-term weight in IC | w first order"); print("\n".join(rows1))
print("ion  w_LS w_IC w_jj | n5/2(IC) | B_LS B_IC B_jj | B_IC with 0.8 F^k"); print("\n".join(rows2))

# ---------- cerium: full 3d9 4f(n+1) multiplet ----------
core = ((1 << 10) - 1) << 14
for n in (1, 0):
    ud, uf, v, E, N = scf(58, 9, n + 1, vCe*(54 + n)/55)
    ff = {k: slater(uf**2, uf**2, k)*HA for k in (2, 4, 6)}
    df = {k: slater(uf**2, ud**2, k)*HA for k in (2, 4)}
    G = {k: slater(uf*ud, uf*ud, k)*HA for k in (1, 3, 5)}
    zd, zf = zeta(ud, 58, v)*HA, zeta(uf, 58, v)*HA
    e0, e1 = np.eye(2)
    pm = pair_map(24, {'ff': {k: a*e0 for k, a in ff.items()}, 'df': {k: a*e1 for k, a in df.items()},
                       'G': {k: a*e1 for k, a in G.items()}})
    ini = [d | core for d in FD[n]]; fin = [d | (core ^ (1 << c)) for d in FD[n + 1] for c in range(14, 24)]
    M = two_body(pm, fin, 2); Hff, V = M[:, :, 0].copy(), M[:, :, 1].copy()
    Ld, Lf = one_body(LSD, fin, fin), one_body(LSF, fin, fin)
    gi = eigh(one_body(LSF, ini, ini))[1][:, :(6 if n else 1)]
    psi = np.hstack([one_body(d, ini, fin) @ gi for d in D]); tot = np.sum(psi**2); n5 = 6*comb(14, n + 1)
    def spectrum(H):
        e, U = eigh(H); I = np.sum((U.T @ psi)**2, axis=1)
        assert abs(I.sum()/tot - 1) < 1e-10
        return I[:n5].sum()/tot, e, I
    Bsr = rule(-4*n/3, n)
    assert abs(spectrum(zd*Ld + Hff + zf*Lf)[0] - Bsr) < 1e-10
    p5 = (1.5*psi - Ld @ psi)/2.5; dB1 = 2*np.sum(p5*(V @ (psi - p5)))/(-2.5*zd)/tot
    assert abs((spectrum(zd*Ld + 0.01*V)[0] - Bsr)/(0.01*dB1) - 1) < 0.02
    Bf, e, I = spectrum(zd*Ld + Hff + zf*Lf + V); gap = e[n5] - e[n5 - 1]
    assert gap > 1.0 and Bf < Bsr - 0.01
    print("Ce%d+ final 3d9 4f%d: zeta3d = %.3f eV, 5/2 zeta3d = %.2f eV, zeta4f = %.4f eV" % (4 - n, n + 1, zd, 2.5*zd, zf))
    print("  df: F2 %.2f F4 %.2f G1 %.2f G3 %.2f G5 %.2f eV" % (*df.values(), *G.values()))
    print("  B rule %.4f, first order %.4f, full multiplet %.4f" % (Bsr, Bsr + dB1, Bf))
    print("  Delta = %.4f, empty gap M5-M4 = %.2f eV, apparent w/nh = %.4f (true %.4f)"
          % (2.5*(Bf - Bsr), gap, -2.5*(Bf - 0.6), -4*n/3/(14 - n) + 0.0))
    if n:
        om = (E - Eg)*HA + e - e.mean() + 2*zg
        print("  ff: F2 %.2f F4 %.2f F6 %.2f eV; mean 3d-4f energy (Delta-SCF) %.0f eV" % (*ff.values(), (E - Eg)*HA))
        print("  B weighted with photon energy = %.4f" % ((I*om)[:n5].sum()/(I*om).sum()))
    else:
        s = psi[:, 1]/np.linalg.norm(psi[:, 1]); chi = (1.5*s - Ld @ s)/2.5 - 0.6*s
        E1 = s @ V @ s; Ec = chi @ V @ chi/(chi @ chi)
        assert np.abs(V @ s - E1*s).max() < 1e-10 and abs(chi @ s) < 1e-12 and abs(chi @ chi - 6/25) < 1e-12
        small = (spectrum(zd*Ld + 1e-3*V)[0] - 0.6)/1e-3
        assert abs(small/(-24/125*(E1 - Ec)/zd) - 1) < 2e-3 and E1 > Ec
        print("  E(1P) - E(chi) = %.3f eV, |chi|^2 = %.4f, dB first order = %.4f"
              % (E1 - Ec, chi @ chi, -24/125*(E1 - Ec)/zd))
print("PASS")
```

Running it gives:

```
strengths (units R^2): d3/2-f5/2 2.4000, d3/2-f7/2 0.0000, d5/2-f5/2 0.1714, d5/2-f7/2 3.4286
ratio to weakest: 14.000 : 1.000 : 20.000 ; empty-shell B = 0.6000
random f3 state: w = -1.9281, B explicit = 0.670111, B rule = 0.670111
f1 J=5/2 M=1/2, z-polarized only: B = 0.6817 (isotropic 0.6410)
ion  conf L S J | F2 F4 F6 zeta4f (eV) | Hund-term weight in IC | w first order
Ce3+ f1  3 0.5 2.5  11.78  7.37  5.30 0.1097 1.0000  -1.333
Pr3+ f2  5 1.0 4.0  12.32  7.71  5.54 0.1274 0.9641  -2.672
Nd3+ f3  6 1.5 4.5  12.82  8.02  5.77 0.1465 0.9658  -3.095
Pm3+ f4  6 2.0 4.0  13.29  8.32  5.98 0.1670 0.9699  -3.126
Sm3+ f5  5 2.5 2.5  13.75  8.61  6.19 0.1890 0.9519  -3.042
Eu3+ f6  3 3.0 0.0  14.19  8.89  6.39 0.2128 0.9183  -2.602
Gd3+ f7  0 3.5 3.5  14.62  9.16  6.59 0.2383 0.9688  -0.881
Tb3+ f8  3 3.0 6.0  15.04  9.42  6.77 0.2656 0.9499  -2.091
Dy3+ f9  5 2.5 7.5  15.45  9.68  6.96 0.2949 0.9282  -2.899
Ho3+ f10 6 2.0 8.0  15.85  9.93  7.14 0.3261 0.9259  -3.147
Er3+ f11 6 1.5 7.5  16.24 10.17  7.31 0.3595 0.9701  -2.566
Tm3+ f12 5 1.0 6.0  16.63 10.41  7.49 0.3951 0.9918  -1.851
Yb3+ f13 3 0.5 3.5  17.01 10.65  7.66 0.4330 1.0000  -1.000
ion  w_LS w_IC w_jj | n5/2(IC) | B_LS B_IC B_jj | B_IC with 0.8 F^k
Ce3+  -1.333  -1.333  -1.333  1.000 0.6410 0.6410 0.6410 0.6410
Pr3+  -2.000  -2.389  -2.667  1.881 0.6667 0.6796 0.6889 0.6812
Nd3+  -2.333  -2.939  -4.000  2.545 0.6848 0.7069 0.7455 0.7109
Pm3+  -2.333  -3.059  -5.333  3.025 0.6933 0.7223 0.8133 0.7288
Sm3+  -2.000  -3.059  -6.667  3.454 0.6889 0.7360 0.8963 0.7480
Eu3+  -1.333  -2.895  -8.000  3.812 0.6667 0.7448 1.0000 0.7702
Gd3+   0.000  -0.889  -7.000  3.381 0.6000 0.6508 1.0000 0.6638
Tb3+  -1.000  -2.041  -6.000  4.303 0.6667 0.7361 1.0000 0.7527
Dy3+  -1.667  -2.761  -5.000  5.040 0.7333 0.8208 1.0000 0.8397
Ho3+  -2.000  -2.899  -4.000  5.528 0.8000 0.8899 1.0000 0.9055
Er3+  -2.000  -2.422  -3.000  5.752 0.8667 0.9229 1.0000 0.9322
Tm3+  -1.667  -1.800  -2.000  5.914 0.9333 0.9601 1.0000 0.9644
Yb3+  -1.000  -1.000  -1.000  6.000 1.0000 1.0000 1.0000 1.0000
Ce3+ final 3d9 4f2: zeta3d = 7.694 eV, 5/2 zeta3d = 19.24 eV, zeta4f = 0.1326 eV
  df: F2 7.94 F4 3.67 G1 5.59 G3 3.27 G5 2.26 eV
  B rule 0.6410, first order 0.4244, full multiplet 0.4041
  Delta = -0.5924, empty gap M5-M4 = 9.41 eV, apparent w/nh = 0.4899 (true -0.1026)
  ff: F2 12.71 F4 7.97 F6 5.73 eV; mean 3d-4f energy (Delta-SCF) 889 eV
  B weighted with photon energy = 0.3991
Ce4+ final 3d9 4f1: zeta3d = 7.688 eV, 5/2 zeta3d = 19.22 eV, zeta4f = 0.1471 eV
  df: F2 8.67 F4 4.05 G1 6.21 G3 3.64 G5 2.51 eV
  B rule 0.6000, first order 0.3305, full multiplet 0.3223
  Delta = -0.6942, empty gap M5-M4 = 13.56 eV, apparent w/nh = 0.6942 (true 0.0000)
  E(1P) - E(chi) = 10.791 eV, |chi|^2 = 0.2400, dB first order = -0.2695
PASS
```
